# Interface phonons of a polar quantum well: two derivations of their dispersion

An energy-loss calculation for a thin GaAs well between AlAs barriers that keeps only the bulk GaAs longitudinal phonon puts the polar emission threshold within a subband at 36.2 meV. The dielectric model treated here adds modes bound to the interfaces. For a 5 nm well and an in-plane wavevector of 0.25 nm⁻¹, two of them, at 34.2 and 48.2 meV, have potentials that fill the well. An electron with 40 meV of kinetic energy can emit the first but not the second. The confined GaAs longitudinal modes remain, with their threshold at 36.2 meV. The interface modes add one threshold below it and one above it, and change the fields that scatter the electrons. Scattering rates are not computed here.

## The system and its conventions

A polar layer w fills $|z|<d/2$, and a second polar material b fills both half-spaces outside. The interfaces are sharp, and all fields vary as $e^{i(\mathbf q\cdot\mathbf r-\omega t)}$ with in-plane wavevector $q>0$. Each material $i=w,b$ is isotropic, with one optical resonance, no damping and no free carriers. Let $\mathbf u$ be the relative ionic displacement, scaled so that

$$\omega^2\mathbf u=\omega_{Ti}^2\mathbf u-g_i\mathbf E,\qquad \mathbf D/\epsilon_0=\epsilon_{\infty i}\mathbf E+g_i\mathbf u. \tag{1}$$

The first relation is the oscillator equation $\ddot{\mathbf u}=-\omega_T^2\mathbf u+g\mathbf E$. The second adds the ionic polarization to the fast electronic response. The coupling is fixed by

$$g_i^2=\epsilon_{\infty i}(\omega_{Li}^2-\omega_{Ti}^2),\qquad \omega_{Li}>\omega_{Ti}. \tag{2}$$

In the nonretarded limit $\mathbf E=-\nabla\phi$, with $\nabla\cdot\mathbf D=0$. "Symmetric" (S) and "antisymmetric" (A) refer here to the parity of $\phi$ in $z$. Define

$$t_S=\tanh(qd/2),\qquad t_A=\coth(qd/2).$$

The result to be derived is

$$\boxed{\epsilon_w(\omega)\,t+\epsilon_b(\omega)=0,\qquad t=t_S\ \text{or}\ t_A.} \tag{3}$$

## First derivation: matching the potential

Away from $\omega_T$, equation (1) gives $\mathbf u=g\mathbf E/(\omega_T^2-\omega^2)$. Insertion into $\mathbf D$ yields

$$\epsilon_i=\epsilon_{\infty i}+\frac{g_i^2}{\omega_{Ti}^2-\omega^2}
=\epsilon_{\infty i}\frac{\omega^2-\omega_{Li}^2}{\omega^2-\omega_{Ti}^2}. \tag{4}$$

Within a layer $\epsilon_i$ is constant, so $\nabla\cdot\mathbf D=0$ becomes $\epsilon_i(\phi''-q^2\phi)=0$. If $\epsilon_i=0$, the potential inside the layer is left free: these are longitudinal modes at $\omega_{Li}$. If $\omega=\omega_{Ti}$, a finite $\mathbf u$ requires $\mathbf E=0$: these are transverse modes. The remaining case is $\phi''=q^2\phi$.

The structure is unchanged by $z\to-z$, so solutions can be chosen even or odd. For an interface amplitude $\Phi$, the even solution is

$$\phi=\Phi\frac{\cosh qz}{\cosh(qd/2)}\ (|z|<d/2),\qquad
\phi=\Phi e^{-q(|z|-d/2)}\ (|z|>d/2).$$

It is continuous, and the growing exponential outside has been discarded. At $z=d/2$ the slope is $q\Phi\tanh(qd/2)$ on the well side and $-q\Phi$ on the barrier side. There is no free charge at the interface, so $\epsilon\phi'$ is continuous:

$$\epsilon_w q\Phi\tanh(qd/2)=-\epsilon_b q\Phi .$$

Division by $q\Phi$ gives (3) for S. The odd solution has $\sinh qz/\sinh(qd/2)$ in the well and the opposite sign in the left barrier. Its inner slope at $z=d/2$ is $q\Phi\coth(qd/2)$, which gives (3) for A.

**Closed roots.** Put $x=\omega^2$, insert (4) in (3) and multiply by both denominators:

$$\epsilon_{\infty w}t(x-\omega_{Lw}^2)(x-\omega_{Tb}^2)+\epsilon_{\infty b}(x-\omega_{Lb}^2)(x-\omega_{Tw}^2)=0.$$

Collecting powers gives $Mx^2-Bx+C=0$, where

$$\begin{aligned}
M&=\epsilon_{\infty w}t+\epsilon_{\infty b},\\
B&=\epsilon_{\infty w}t(\omega_{Lw}^2+\omega_{Tb}^2)+\epsilon_{\infty b}(\omega_{Lb}^2+\omega_{Tw}^2),\\
C&=\epsilon_{\infty w}t\,\omega_{Lw}^2\omega_{Tb}^2+\epsilon_{\infty b}\,\omega_{Lb}^2\omega_{Tw}^2,
\end{aligned}$$

$$\omega_\pm^2=\frac{B\pm\sqrt{B^2-4MC}}{2M}. \tag{5}$$

**Where the branches lie.** Suppose $\omega_{Tw}<\omega_{Lw}<\omega_{Tb}<\omega_{Lb}$, as in the example below. Since $t>0$, equation (3) needs permittivities of opposite sign. Each $\epsilon_i$ is negative only between its own $\omega_{Ti}$ and $\omega_{Li}$, so every root lies in one of these two bands. Write (3) as

$$r(x)\equiv-\epsilon_w/\epsilon_b=1/t,$$

and note from (4) that

$$\frac{d\epsilon_i}{dx}=\frac{\epsilon_{\infty i}(\omega_{Li}^2-\omega_{Ti}^2)}{(x-\omega_{Ti}^2)^2}>0 .$$

In the lower band $|\epsilon_w|$ falls while $\epsilon_b$ grows, so $r$ falls steadily from infinity to zero. In the upper band $\epsilon_w$ grows while $|\epsilon_b|$ falls, so $r$ rises from zero to infinity. Each parity therefore has one root per band. Because $1/t_S>1>1/t_A$, S lies below A in the lower band and above A in the upper band. As $q$ grows, both values of $1/t$ approach 1 and the two branches in each band converge.

## Second derivation: normal modes of the ions

This route never introduces $\epsilon(\omega)$. It treats the ions as oscillators coupled by their Coulomb field and asks which displacement patterns are closed under that coupling.

In each layer, split any displacement of wavevector $q$, decaying in the barriers, into three parts.

1. Solve $\nabla^2\chi=-\nabla\cdot\mathbf u$ with $\chi=0$ at the interfaces. The part $-\nabla\chi$ carries all the divergence. The potential $\phi=-(g/\epsilon_\infty)\chi$ makes $\epsilon_\infty\mathbf E+g\mathbf u=0$ and vanishes at the interfaces, so it satisfies Poisson's equation with no field in the other layers. Then $\mathbf E=-(g/\epsilon_\infty)\mathbf u$, and (1) gives $\omega^2=\omega_T^2+g^2/\epsilon_\infty=\omega_L^2$.
2. The remainder has no divergence. Its normal component at the interfaces is reproduced by the gradient of a function obeying $\psi''=q^2\psi$.
3. What is left has neither divergence nor normal component at the interfaces. It makes no charge and no field, so $\omega=\omega_T$.

Only the second part can give interface modes. For each parity it has one amplitude in the well, $a$, and one in the barriers, $b$:

$$\mathbf u_w=-a\nabla\psi_w,\qquad \mathbf u_b=-b\nabla\psi_b .$$

Here $\psi_w$ and $\psi_b$ are the well and barrier profiles of the first derivation, with unit value at $z=d/2$. Their slopes there are $qt$ and $-q$. Inside the layers these displacements carry no charge, so the potential has the same profiles, $\phi=\Phi\psi$, with a common $\Phi$. Continuity of $D_z$ at $z=d/2$ reads

$$-qt(\epsilon_{\infty w}\Phi+g_wa)=q(\epsilon_{\infty b}\Phi+g_bb),$$

and therefore

$$\Phi=-\frac{g_wt\,a+g_b\,b}{M}. \tag{6}$$

The field is $-\Phi\nabla\psi$, proportional in each layer to the displacement, so the pattern is closed. Equation (1) reduces to

$$\omega^2a=\omega_{Tw}^2a-g_w\Phi,\qquad \omega^2b=\omega_{Tb}^2b-g_b\Phi. \tag{7}$$

Insert (6) and use $\tilde a=\sqrt t\,a$ to make the matrix symmetric:

$$\omega^2\begin{pmatrix}\tilde a\\ b\end{pmatrix}=
\begin{pmatrix}\omega_{Tw}^2+g_w^2t/M & g_wg_b\sqrt t/M\\ g_wg_b\sqrt t/M&\omega_{Tb}^2+g_b^2/M\end{pmatrix}
\begin{pmatrix}\tilde a\\ b\end{pmatrix}. \tag{8}$$

The diagonal entries are the squared frequencies of one material's ions with the other's held still. The off-diagonal entry is their Coulomb coupling across the interface.

Now compare with (5). The trace, with (2), is

$$\frac{(\omega_{Tw}^2+\omega_{Tb}^2)M+\epsilon_{\infty w}t(\omega_{Lw}^2-\omega_{Tw}^2)+\epsilon_{\infty b}(\omega_{Lb}^2-\omega_{Tb}^2)}{M}=\frac BM,$$

because $\omega_{Tw}^2$ cancels in the terms with $\epsilon_{\infty w}t$ and $\omega_{Tb}^2$ in those with $\epsilon_{\infty b}$. In the determinant the products $g_w^2g_b^2t/M^2$ cancel, leaving

$$\omega_{Tw}^2\omega_{Tb}^2+\frac{\omega_{Tb}^2g_w^2t+\omega_{Tw}^2g_b^2}{M}
=\frac{\epsilon_{\infty w}t\,\omega_{Lw}^2\omega_{Tb}^2+\epsilon_{\infty b}\,\omega_{Lb}^2\omega_{Tw}^2}{M}=\frac CM .$$

The characteristic equation is thus $x^2-(B/M)x+C/M=0$, the same quadratic. The matrix is real and symmetric with positive trace and determinant, so both squared frequencies are real and positive. Two parities give four interface modes, provided the two materials share neither their TO nor their LO energy. If they share one, a root of each parity sits at that bulk energy for all $q$.

## Thin and thick wells

Let $p=qd/2\ll1$, so that $t_S\approx p$ and $t_A\approx1/p$. The off-diagonal entry of (8) vanishes both for $t\to0$ and for $t\to\infty$. The diagonal entries then tend to $\omega_{Tw}^2$ and $\omega_{Lb}^2$ for S, and to $\omega_{Lw}^2$ and $\omega_{Tb}^2$ for A.

The leading corrections follow from (3). For S, $p\,\epsilon_w=-\epsilon_b$. Near $\omega_{Tw}$, $\epsilon_w\approx-g_w^2/(x-\omega_{Tw}^2)$, so

$$x-\omega_{Tw}^2\approx p\,\frac{g_w^2}{\epsilon_b(\omega_{Tw})}.$$

Near $\omega_{Lb}$, $\epsilon_b\approx\epsilon_{\infty b}(x-\omega_{Lb}^2)/(\omega_{Lb}^2-\omega_{Tb}^2)$, so

$$x-\omega_{Lb}^2\approx-p\,\frac{\epsilon_w(\omega_{Lb})(\omega_{Lb}^2-\omega_{Tb}^2)}{\epsilon_{\infty b}} .$$

For A, $\epsilon_w=-p\,\epsilon_b$. The same expansions with the materials exchanged give

$$x-\omega_{Lw}^2\approx-p\,\frac{\epsilon_b(\omega_{Lw})(\omega_{Lw}^2-\omega_{Tw}^2)}{\epsilon_{\infty w}},\qquad
x-\omega_{Tb}^2\approx p\,\frac{g_b^2}{\epsilon_w(\omega_{Tb})}.$$

Within the nonretarded model, all four branches start linearly in $q$.

For $qd\gg1$, $t_S\approx1-2e^{-qd}$ and $t_A\approx1+2e^{-qd}$. Both parities approach the single-interface condition $\epsilon_w+\epsilon_b=0$. The roots (5) are smooth in $t$, so the splitting closes as $e^{-qd}$: the two interfaces decouple.

The thin-well limit has a floor. With retardation, the magnetic field $H_y$ of the S mode varies as $\sinh\kappa_wz$ in the well and $e^{-\kappa_b|z|}$ outside, with $\kappa_i^2=q^2-\epsilon_i\omega^2/c^2$. Continuity of $H_y$ and of $\epsilon^{-1}\partial_zH_y$ gives

$$\frac{\epsilon_w}{\kappa_w}\tanh\frac{\kappa_wd}{2}+\frac{\epsilon_b}{\kappa_b}=0,$$

with coth for A. This returns to (3) when both $\kappa_i$ are close to $q$. In particular, for modes with $\epsilon_b>0$, $q$ must lie well above the barrier light line $\sqrt{\epsilon_b}\,\omega/c$. Close to a transverse frequency $|\epsilon_i|$ is large, and $q$ must then also be large compared with $\sqrt{|\epsilon_i|}\,\omega/c$ for $\kappa_i$ to stay close to $q$.

## A 5 nm GaAs well between AlAs barriers

The rough room-temperature parameters, with frequencies given as energies $\hbar\omega$, are:

- GaAs: $\epsilon_\infty=10.9$, TO 33.3 meV, LO 36.2 meV.
- AlAs: $\epsilon_\infty=8.2$, TO 44.9 meV, LO 50.1 meV.

Take $q=0.25$ nm⁻¹. An electron at rest with mass $0.067m_e$ that absorbs a 36.2 meV phonon acquires $q=0.252$ nm⁻¹, so this value matters for transport.

Here $qd/2=0.625$ and $t_S=0.5546$, so

$$M=10.9\times0.5546+8.2=14.245 .$$

The other coefficients are $B=49783.8$ meV² and $C=3.87937\times10^7$ meV⁴. The square root in (5) is 16369 meV², and

$$(\hbar\omega_-)^2=\frac{49783.8-16369}{2\times14.245}\approx1173\ \text{meV}^2,$$

which gives 34.25 meV (276 cm⁻¹). The plus sign gives 48.19 meV (389 cm⁻¹). For A, $t_A=1.8031$ and the roots are 35.06 meV (283 cm⁻¹) and 46.73 meV (377 cm⁻¹). At the lower S root, $\epsilon_w=-23.45$ and $\epsilon_b=13.00$, and indeed $23.45\times0.5546\approx13.0$.

With $d$ fixed, (5) gives these energies in meV:

| $q$ (nm⁻¹) | S, GaAs-like | A, GaAs-like | A, AlAs-like | S, AlAs-like |
|---|---|---|---|---|
| 0.02 | 33.42 | 36.03 | 45.15 | 49.83 |
| 0.10 | 33.82 | 35.54 | 45.92 | 49.03 |
| 0.25 | 34.25 | 35.06 | 46.73 | 48.19 |
| 0.50 | 34.53 | 34.76 | 47.25 | 47.66 |
| 1.00 | 34.63 | 34.65 | 47.44 | 47.47 |

The single-interface limits are 34.64 and 47.45 meV. The linear thin-well formulas give initial group velocities, in the order of the columns, of 9.9, −13.5, 20.2 and −21.3 km/s.

The S potential at the well centre is $1/\cosh(0.625)=0.83$ of its interface value. The A potential vanishes there. In a symmetric well the density of each bound subband is even, so an odd potential has no matrix element within one subband: of the interface modes, only S scatter there. Confined longitudinal modes with an even potential scatter there too. The A modes can connect subbands of opposite parity.

## What the model leaves out

**Retardation.** The barrier light line at the GaAs TO energy is at $6.0\times10^{-4}$ nm⁻¹. The floor is higher for the AlAs-like A branch: near $\omega_{Tb}$, $|\epsilon_b|\approx2\epsilon_w/qd$, so $\kappa_b\approx q$ needs $q^3\gg2\epsilon_w\omega^2/(c^2d)$, that is $q$ well above $5.6\times10^{-3}$ nm⁻¹. Below that value its linear slope of 20.2 km/s does not apply. Solving the retarded conditions by bracketing moves the four energies at $q=0.25$ nm⁻¹ by at most 0.02 μeV.

**Linewidth.** For an assumed width of 0.3 meV, the GaAs-like splitting of 0.81 meV is resolved at this $q$. The splitting falls to 0.3 meV at $q=0.45$ nm⁻¹.

**Phonon dispersion.** Equation (1) has no short-range forces between neighbouring planes, so all confined longitudinal modes share one energy. A rough model with a 6 meV band width and lattice constant $a_0=0.565$ nm puts them at $36.2-6\sin^2(m\pi a_0/4d)$ meV. Orders 5 and 6 then lie at 35.09 and 34.65 meV, on either side of the A mode at 35.06 meV. Where parity allows, interface and confined modes can mix. The size of that mixing is not computed here, so the GaAs-like energies are less certain than their digits suggest.

**Channel electrons.** Put a thin electron sheet at $z=0$. The A modes have $\phi(0)=0$ and do not feel it. For S, write $\phi=\phi_0(\cosh qz+\beta\sinh qz)$ for $0<z<d/2$. If $\Pi$ is the density response to potential energy, the sheet charge is $e^2\Pi\phi_0$. The jump of $D_z$ gives

$$\epsilon_w\beta=s\equiv-\frac{e^2\Pi}{2\epsilon_0q}.$$

Matching at $d/2$ requires $\epsilon_w(t_S+\beta)/(1+\beta t_S)=-\epsilon_b$, or

$$\epsilon_w^2t_S+(s+\epsilon_b)\epsilon_w+\epsilon_bs\,t_S=0. \tag{9}$$

For an ideal two-dimensional gas with Fermi occupation $f_k$, including both spins,

$$\Pi=2\int\!\frac{d^2k}{(2\pi)^2}f_k\left[\frac1{\hbar\omega-E_q-v+i\eta}-\frac1{\hbar\omega+E_q-v+i\eta}\right],$$

with $E_q=\hbar^2q^2/2m$ and $v=\hbar^2\mathbf k\cdot\mathbf q/m$. I evaluated it by quadrature at 300 K with $\eta=0.5$ meV, and solved (9) for complex $\omega$, with $\Pi$ taken self-consistently at the real part. At $10^{11}$ cm⁻² the S modes shift by −0.02 (GaAs-like) and −0.06 meV (AlAs-like). At $10^{12}$ cm⁻² the shifts are −0.18 and −0.61 meV, with widths of 0.22 and 0.70 meV. The widths arise because electrons can absorb these phonons. Equation (9) is cubic in $\omega^2$. Its third root starts at 36.2 meV and describes the confined longitudinal modes with even potential, which the sheet also screens; at $10^{12}$ cm⁻² it falls by about 0.56 meV.

**The real structure.** A 5 nm GaAs well between AlAs barriers is a real system, and the phonon parameters are typical for it, though rough. Below about 3 to 3.5 nm the lowest conduction state moves to the X valleys of AlAs, and the electrons are no longer in the well. The mass $0.067m_e$ is the bulk band-edge value; confinement in a 5 nm well raises the in-plane mass to roughly $0.08m_e$. One extra monolayer, 0.28 nm, moves the energies at $q=0.25$ nm⁻¹ by about 0.05 meV or less. Heating by 100 K, with all TO and LO energies assumed to fall by 0.002 meV/K, lowers them by 0.2 meV. A doped channel breaks the assumption of no free carriers. Of the shifts computed here, that at $10^{12}$ cm⁻² is the largest, about 0.6 meV. It remains an estimate, since real electrons are spread across the well.

## What each derivation assumes

Both derivations assume sharp interfaces, thick barriers, a local response and instantaneous Coulomb fields. They differ in what they need to know about the materials.

Matching the potential uses only a permittivity at the frequency in question. Condition (3) therefore survives if $\epsilon_i$ acquires damping or further resonances, although the quadratic (5) does not. The price is that (3) does not by itself say how many roots exist. The count above used the single-resonance form (4) and bands that do not overlap.

The normal-mode derivation needs the undamped oscillators (1) from the start. In return, it gives the number of modes and the reality of their frequencies without any ordering of the bands, and it shows how the motion is shared between the two materials. To see the link, solve (7) for $a=g_w\Phi/(\omega_{Tw}^2-\omega^2)$ and the corresponding $b$, and insert them in (6):

$$\Phi\left[t\left(\epsilon_{\infty w}+\frac{g_w^2}{\omega_{Tw}^2-\omega^2}\right)+\epsilon_{\infty b}+\frac{g_b^2}{\omega_{Tb}^2-\omega^2}\right]=0 .$$

The bracket is $\epsilon_wt+\epsilon_b$. The permittivity is what remains of the ions once their displacements have been eliminated.
